\section*{Exponential Passivation of Interface Dangling Bonds by Molecular Hydrogen}

\section{Definitions and conventions}

A dangling bond at the Si/SiO$_2$ interface is a silicon atom with one unpaired bonding electron. It is called active while it is unpassivated and can trap charge. Molecular hydrogen passivates it by
\begin{equation}
\mathrm{Si^\bullet}+\mathrm{H_2}\longrightarrow \mathrm{SiH}+\mathrm{H}.
\label{reaction}
\end{equation}
The symbols are:
\begin{itemize}
\item $N(t)$, the mean areal density of active bonds in cm$^{-2}$, with $N(0)=N_0$;
\item $c$, the concentration of H$_2$ molecules in the oxide at the interface, in cm$^{-3}$;
\item $k$, the passivation rate constant in cm$^3$/s;
\item $r=kc$, the passivation rate of one bond in s$^{-1}$, and $\tau=1/r$, its lifetime.
\end{itemize}
The concentration $c$ refers to the oxide, not to the gas above it. A rate constant defined with the gas concentration also contains the solubility of H$_2$ in the oxide. Its prefactor differs, and so does its barrier if the solubility depends on temperature, so it must not be combined with this $c$. The rate constant depends on the absolute temperature $T$ through
\begin{equation}
k=A\,e^{-E/k_BT},
\label{arrhenius}
\end{equation}
with prefactor $A$, barrier $E$ and Boltzmann constant $k_B$.

The basic model makes six assumptions: the temperature is fixed; $c$ is constant; all bonds have the same $k$ and react independently; SiH does not dissociate; the freed H atom leaves without reacting at the interface; and no new defects form. Under these assumptions
\begin{equation}
N(t)=N_0e^{-kct}.
\label{result}
\end{equation}

\section{From one bond to the decay law}

Let $p(t)$ be the probability that a bond, active at time zero, is still active at $t$. During a short interval $dt$ an active bond reacts with probability $kc\,dt$. To be active at $t+dt$ it must be active at $t$ and then escape reaction, so
\begin{equation}
p(t+dt)=p(t)\,(1-kc\,dt).
\end{equation}
Subtracting $p(t)$, dividing by $dt$ and letting $dt\to0$ gives $dp/dt=-kc\,p$. All bonds have the same survival probability, hence $N=N_0p$ and
\begin{equation}
\frac{dN}{dt}=-kcN.
\label{rate}
\end{equation}
The minus sign records the loss of active bonds. The units agree: cm$^3$/s times cm$^{-3}$ times cm$^{-2}$ is cm$^{-2}$/s.

Equation (\ref{rate}) is first order in $N$ and also first order in $c$. These are separate properties. The exponential law in time needs the first property and a constant product $kc$. The second property says how the lifetime responds to hydrogen: at fixed temperature, doubling $c$ halves $\tau$.

To solve the equation, multiply it by $e^{rt}$ and bring both terms to the left:
\begin{equation}
e^{rt}\frac{dN}{dt}+re^{rt}N=\frac{d}{dt}\left(Ne^{rt}\right)=0.
\end{equation}
The quantity $Ne^{rt}$ therefore keeps its initial value $N_0$, and multiplication by $e^{-rt}$ gives (\ref{result}). Because any solution must obey this conservation law, there is no other solution with the same initial value.

If $c$ varies in time, the same argument with the factor $\exp(k\int_0^t c\,dt')$ gives
\begin{equation}
N(t)=N_0\exp\left[-k\int_0^t c(t')\,dt'\right].
\label{dose}
\end{equation}
What counts is then the accumulated exposure to H$_2$ at the interface. For constant $c$ the integral is $ct$.

The time to reach a target density $N_1<N_0$ follows by setting $N_1=N_0e^{-rt_1}$ and taking the logarithm:
\begin{equation}
t_1=\frac1r\ln\frac{N_0}{N_1},\qquad t_{1/2}=\frac{\ln2}{r}.
\label{target}
\end{equation}
A plot of $\ln N$ against $t$ is a straight line of slope $-r$.

A small device contains a finite number $M$ of initially active bonds, and the number left fluctuates. Assign to each bond a variable $X_i$ equal to 1 if it is active and 0 otherwise. Since $X_i^2=X_i$, its mean is $p$ and its variance is $p-p^2$. Variances of independent variables add, so the number left has
\begin{equation}
\text{mean }Mp,\qquad \text{standard deviation }\sqrt{Mp(1-p)}.
\label{fluct}
\end{equation}

\section{Worked anneal}

Take $T=673$ K, $c=10^{17}$ cm$^{-3}$, $N_0=10^{12}$ cm$^{-2}$, $A=10^{-7}$ cm$^3$/s and $E=1.50$ eV. The material parameters are rough values for a thermal Si/SiO$_2$ interface. The concentration $c$ is chosen for illustration; a dilute forming gas may give less, and $\tau$ varies as $1/c$. The thermal energy is $k_BT=0.0580$ eV, and
\begin{align}
k&=10^{-7}\exp\left[-\frac{1.50\ \mathrm{eV}}{k_B(673\ \mathrm K)}\right]
=5.85\times10^{-19}\ \mathrm{cm^3/s},\\
r&=(5.85\times10^{-19})(10^{17})=0.0585\ \mathrm{s^{-1}},\\
\tau&=1/r=17.1\ \mathrm{s}.
\end{align}
The half-life is 11.8 s. Reducing the density by a factor of 100, to $10^{10}$ cm$^{-2}$, takes
\begin{equation}
t_1=\frac{\ln100}{0.0585\ \mathrm{s^{-1}}}=79\ \mathrm{s}=1.3\ \mathrm{min}.
\end{equation}

An area of 1 $\mu$m$^2$ starts with $M=10000$ active bonds. At $p=0.01$ the mean number left is 100, with standard deviation $\sqrt{10000(0.01)(0.99)}=9.95$, about 10\% of that mean. Equation (\ref{result}) thus describes the average over many such devices, while individual devices scatter around it.

The lifetime is sensitive to temperature because $E/k_BT$ is large. From (\ref{arrhenius}), at fixed $A$ and $E$,
\begin{equation}
\frac{k(T+\Delta T)}{k(T)}
=\exp\left[\frac{E}{k_B}\left(\frac1T-\frac1{T+\Delta T}\right)\right].
\end{equation}
For $\Delta T=10$ K the ratio is 1.46. With $c$ held fixed, bonds with this one barrier are therefore passivated at a 46\% higher rate. A change of H$_2$ solubility with temperature would enter separately through $c$.

\section{When dissociation is negligible}

Let each SiH unit dissociate at rate $q$, restoring an active bond, and let the freed atom leave. If all $N_0$ sites are active at the start, the passivated density is $N_0-N$, and
\begin{equation}
\frac{dN}{dt}=-rN+q(N_0-N)=-(r+q)N+qN_0.
\label{twoway}
\end{equation}
Setting the derivative to zero gives the stationary density $fN_0$, with
\begin{equation}
f=\frac{q}{r+q}.
\end{equation}
Define $y=N-fN_0$. Since $qN_0=(r+q)fN_0$, equation (\ref{twoway}) becomes $dy/dt=-(r+q)y$. Its initial value is $y(0)=(1-f)N_0$, so
\begin{equation}
\frac{N}{N_0}=f+(1-f)e^{-(r+q)t}.
\label{floor}
\end{equation}
Dissociation raises the final density from zero to a floor, and it also makes the approach to that floor faster, at rate $r+q$.

The error of the simple law can be bounded. Let $n=N/N_0$ and $\delta=n-e^{-rt}$. Subtracting the equation for $e^{-rt}$ from that for $n$ gives $d\delta/dt=-r\delta+q(1-n)$, with $\delta(0)=0$. Multiplication by $e^{rt}$ and integration yield
\begin{equation}
\delta(t)=q\int_0^t e^{-r(t-t')}\,[1-n(t')]\,dt'.
\end{equation}
Because $0\le1-n\le1$, it follows that
\begin{equation}
0\le\delta(t)\le\frac qr\left(1-e^{-rt}\right).
\label{bound}
\end{equation}
The error relative to $N_0$ is small whenever $q\ll r$. The error relative to the remaining density is another matter, because that density falls towards the floor. For $q<r$, the decaying part in (\ref{floor}) equals the floor when $(1-f)e^{-(r+q)t}=f$. With $(1-f)/f=r/q$ this gives
\begin{equation}
t_f=\frac{\ln(r/q)}{r+q}.
\end{equation}
Negligible dissociation therefore means both $q\ll r$ and a time well short of $t_f$.

With a rough dissociation prefactor of $10^{13}$ s$^{-1}$ and barrier of 2.80 eV, the anneal has $q=1.08\times10^{-8}$ s$^{-1}$. The floor is $f=1.8\times10^{-7}$, and $t_f=265$ s. The 79 s needed for the target lies well before this time. In the opposite limit, $c\to0$ at fixed $q>0$, the rate $r$ vanishes and $f\to1$: heating without hydrogen eventually reactivates the bonds.

At a use temperature of 400 K the same parameters give a dissociated fraction of $1.7\times10^{-14}$ after ten years. This number covers thermal dissociation alone, with one barrier for all bonds; a spread of dissociation barriers about the same mean would raise it. Bond breaking by energetic carriers is outside the model.

\section{When the hydrogen concentration is constant}

\subsection{Oxide open to the gas}

Let the oxide occupy $0<x<d$, with gas at $x=0$ and the silicon interface at $x=d$. The concentration just inside the outer surface is held at $c$, and H$_2$ diffuses with diffusivity $D$. In the steady state the flux is uniform and equals the consumption at the interface:
\begin{equation}
\frac{D(c-c_i)}{d}=kc_iN.
\end{equation}
Here $c_i$ is the concentration at the interface. Multiplying by $d/D$ and collecting $c_i$ gives
\begin{equation}
c_i=\frac{c}{1+a},\qquad a=\frac{kNd}{D}.
\end{equation}
The relative drop is $a/(1+a)$, which is close to $a$ for $a\ll1$. Supply is adequate when diffusion across the oxide is much faster than consumption.

If the oxide starts without hydrogen, there is also a filling delay. Let $v(x,t)$ be the deficit of concentration divided by $c$, and ignore the small consumption. Then $\partial v/\partial t=D\,\partial^2v/\partial x^2$, with $v=1$ at the start, $v=0$ at $x=0$ and zero slope at $x=d$. Define $W(x)=\int_0^\infty v\,dt$. Integrating the diffusion equation over time gives
\begin{equation}
-1=D\frac{d^2W}{dx^2},\qquad W(0)=0,\quad W'(d)=0,
\end{equation}
because $v$ falls from 1 to 0. Two integrations give $W=(dx-x^2/2)/D$, so the lost exposure at the interface is equivalent to a time
\begin{equation}
W(d)=\frac{d^2}{2D}.
\end{equation}

Now use (\ref{dose}) with the interface concentration. The logarithm of $N/N_0$ exceeds $-rt$ by $r$ times the accumulated deficit. To leading order the steady deficit is $a_0e^{-rt}$, where $a_0=kN_0d/D$. Its time integral is $a_0(1-e^{-rt})/r$, and therefore
\begin{equation}
\ln\frac N{N_0}+rt\simeq a_0\left(1-e^{-rt}\right)+\frac{rd^2}{2D}.
\label{supply}
\end{equation}
This holds for $a_0\ll1$, $rd^2/D\ll1$ and times long compared with $d^2/D$.

For $d=50$ nm, a rough diffusion prefactor of $6\times10^{-4}$ cm$^2$/s and a diffusion barrier of 0.45 eV, the diffusivity is $D=2.56\times10^{-7}$ cm$^2$/s. Then $a_0=1.14\times10^{-5}$ and the filling delay is $4.9\times10^{-5}$ s. At 60 s, equation (\ref{supply}) predicts a shift of $1.39\times10^{-5}$ in $\ln N$. A numerical solution of the diffusion equation with reaction at the interface, started from an empty oxide, gives the same value to the digits shown. For this open oxide, constant $c$ is an excellent approximation.

\subsection{Sealed oxide}

The conclusion changes if a barrier layer closes the outer surface. Suppose the oxide was first filled to concentration $c$, and that the freed H atoms escape into the silicon without passivating bonds or forming H$_2$ again. Diffusion keeps the remaining H$_2$ nearly uniform, since $a_0=kN_0d/D\ll1$: transport across the oxide is much faster than consumption at the interface. Each passivated bond consumes one molecule, so the concentration left is $c-(N_0-N)/d$. Substitution in the rate law gives
\begin{equation}
\frac{dN}{dt}=-\frac kd\,N\left[N-(N_0-cd)\right].
\label{sealed}
\end{equation}
If $cd<N_0$, the bracket is initially $cd>0$ and the decay stops when it reaches zero. The fraction left active is
\begin{equation}
\frac{N(\infty)}{N_0}=1-\frac{cd}{N_0}.
\end{equation}
In the example the stock is $cd=5\times10^{11}$ cm$^{-2}$, half the number of bonds, so half of them stay active, and as long as dissociation is negligible a longer anneal does not change this. This depends on the loss of the freed atoms: if all were retained and each passivated one bond, the same stock would just suffice for all bonds. If instead $cd\gg N_0$, the concentration can fall by at most the small fraction $N_0/(cd)$, and the exponential law returns. A high diffusivity is thus no substitute for an adequate supply.

\section{Fate of the freed hydrogen atom}

Reaction (\ref{reaction}) releases an H atom for every bond passivated. Suppose that these atoms stay at the interface with areal density $H$ and passivate other active bonds with rate constant $k_H$ (in cm$^2$/s). Then
\begin{align}
\frac{dN}{dt}&=-rN-k_HHN,\\
\frac{dH}{dt}&=rN-k_HHN.
\end{align}
If capture is fast, $H$ stays small and its production and loss nearly balance, so $k_HHN\simeq rN$. The first equation becomes
\begin{equation}
\frac{dN}{dt}\simeq-2rN.
\end{equation}
The decay remains exponential, but its rate doubles because each H$_2$ molecule now passivates two bonds. For $k_HN_0/r=10^4$, numerical integration leaves a fraction 0.135 after one $\tau$, in agreement with $e^{-2}$. Without capture the fraction is $e^{-1}=0.368$.

The freed atom can also attack a passivated bond, $\mathrm{SiH+H\to Si^\bullet+H_2}$. If each passivation event is followed by one such event, the second undoes the first and there is no net gain. More generally, let $\alpha$ be the mean number of extra bonds passivated per freed atom, counted negative for stripping. When each atom reacts at most once, $-1\le\alpha\le1$ and
\begin{equation}
\frac{dN}{dt}=-(1+\alpha)rN.
\end{equation}
A constant $\alpha$ preserves the exponential and changes its rate. If $\alpha$ varies as active bonds become rarer, the logarithmic plot is no longer straight. An observed straight line therefore does not by itself identify its slope with $kc$.

\section{A spread of barriers}

Bonds in an amorphous surrounding need not share one barrier. Let the barriers have a Gaussian distribution with mean $E$ and standard deviation $\sigma$, and write a particular barrier as $E+\sigma z$. Then $z$ has the standard normal density. With $s=\sigma/k_BT$, the rate of this bond is
\begin{equation}
K(z)=re^{-sz}.
\end{equation}
Each group of equal bonds decays exponentially, and the total is the average
\begin{equation}
F(t)=\frac{N(t)}{N_0}=\left\langle e^{-Kt}\right\rangle
=\int_{-\infty}^{\infty}\frac{e^{-z^2/2}}{\sqrt{2\pi}}
\exp\left(-rt\,e^{-sz}\right)dz.
\label{spread}
\end{equation}
The initial rate is the mean of $K$. Completing the square, $-z^2/2-sz=-(z+s)^2/2+s^2/2$, gives
\begin{equation}
\langle K\rangle=re^{s^2/2},
\end{equation}
because the shifted Gaussian still integrates to one. The spread makes the start faster: low barriers raise the mean rate more than high barriers reduce it.

The later behaviour follows from the logarithmic decay rate $\lambda=-F'/F$. Differentiation gives
\begin{equation}
\frac{d\lambda}{dt}
=-\frac{F''}{F}+\left(\frac{F'}F\right)^2
=-\frac{\langle K^2e^{-Kt}\rangle}{\langle e^{-Kt}\rangle}
+\left(\frac{\langle Ke^{-Kt}\rangle}{\langle e^{-Kt}\rangle}\right)^2.
\end{equation}
The right side is minus the variance of $K$ among the bonds still active. It is negative for $\sigma>0$, so the decay slows steadily. Fast bonds disappear first and leave a population enriched in slow ones. For $s\to0$ the variance vanishes and the single exponential is recovered.

For $\sigma=0.06$ eV, a rough value for this interface, $s=1.03$ at 673 K. The initial rate is larger than $r$ by the factor 1.71. The densities, in cm$^{-2}$, are:
\begin{center}
\begin{tabular}{rcc}
Time (s) & One barrier & Barrier spread\\
10 & $5.57\times10^{11}$ & $5.21\times10^{11}$\\
30 & $1.73\times10^{11}$ & $2.48\times10^{11}$\\
60 & $2.99\times10^{10}$ & $1.20\times10^{11}$\\
120 & $8.93\times10^{8}$ & $4.58\times10^{10}$
\end{tabular}
\end{center}
At 10 s the spread population is ahead; by 30 s it is behind. At 120 s its active density is about 51 times that of the single-barrier model. Reaching $10^{10}$ cm$^{-2}$ takes 277 s instead of 79 s, a factor of 3.5. Implementers should therefore use (\ref{spread}) when $s$ is not small, especially for the last few percent of the bonds.

After 1800 s the spread model leaves a fraction $6.5\times10^{-5}$. The pure single exponential would give $1.8\times10^{-46}$, a number without physical meaning here, since dissociation already sets a floor of $1.8\times10^{-7}$. Applying (\ref{bound}) to each group, with the same $q$ for all, bounds the excess from dissociation by $(q/r)\langle e^{sz}\rangle=(q/r)e^{s^2/2}$, or $3.1\times10^{-7}$. At 1800 s the slow bonds thus matter far more than dissociation at this common $q$.

\section{Use for a real anneal}

The barriers, prefactors and initial density chosen here are rough values, so the calculated times are estimates. The H$_2$ concentration also depends on the gas mixture, its pressure and the solubility in the oxide. Among the corrections given numerical values for the open oxide, the spread of barriers changes the time to target most: it multiplies that time by 3.5. Stripping by freed atoms was not given a size here; if $\alpha$ is close to $-1$, it lengthens the time even more. A gate stack that blocks hydrogen can matter still more, as the sealed case shows, because the target may then be out of reach.

For an implementation, equation (\ref{target}) gives a first estimate of the anneal time if the oxide is open, $a_0\ll1$, the filling delay $d^2/(2D)$ is much shorter than $\tau$, both $s$ and $s^2\ln(N_0/N_1)$ are much smaller than one, the freed atoms leave, and the target fraction is well above $f$. The second condition on $s$ is needed because a deeper target depends more on the slow bonds. When either condition on $s$ fails, the time should be found by solving $F(t)=N_1/N_0$ with (\ref{spread}). The numerical output lists the inputs and the main values used here.

\section*{Numbers as computed}
\begin{verbatim}
anneal temperature: 673 K
thermal energy at anneal: 0.05799 eV
H2 concentration c: 1.0e+17 cm^-3
initial density N0: 1.0e+12 cm^-2
oxide thickness: 50 nm
passivation prefactor: 1.0e-07 cm^3/s
passivation barrier: 1.50 eV
rate constant k: 5.8507e-19 cm^3/s
decay rate r = k c: 0.05851 1/s
lifetime tau: 17.092 s
half-life: 11.847 s
time to 1.0e+10 cm^-2: 78.71 s = 1.312 min
time (s), N single barrier (cm^-2), N with spread (cm^-2)
     0  1.0000e+12  1.0000e+12
    10  5.5706e+11  5.2057e+11
    30  1.7287e+11  2.4779e+11
    60  2.9884e+10  1.2012e+11
   120  8.9304e+08  4.5807e+10
barrier spread sigma: 0.06 eV
spread over thermal energy s: 1.0346
initial rate factor with spread: 1.708
time to target with spread: 276.6 s
ratio of times, spread to single: 3.51
fraction left after 1800 s, spread: 6.48e-05
fraction left after 1800 s, single, no floor: 1.83e-46
dissociation prefactor: 1.0e+13 1/s
dissociation barrier: 2.80 eV
dissociation rate at anneal: 1.077e-08 1/s
active fraction floor: 1.840e-07
time when decaying part meets floor: 265.1 s
temperature of use: 400 K
fraction dissociated in 10 years of use: 1.66e-14
H2 diffusion prefactor: 6.0e-04 cm^2/s
H2 diffusion barrier: 0.45 eV
H2 diffusivity at anneal: 2.560e-07 cm^2/s
relative H2 drop at interface, start: 1.143e-05
oxide filling delay: 4.882e-05 s
simulated shift of ln N at 60 s: 1.3940e-05
predicted shift of ln N at 60 s: 1.3940e-05
H2 stock in oxide: 5.00e+11 cm^-2
active fraction left, sealed oxide: 0.5000
fraction left after one tau, H leaves: 0.3679
fraction left after one tau, H captured: 0.1353
rate ratio for 10 K hotter anneal: 1.460
bonds in 1 um^2 at start: 10000
bonds in 1 um^2 at target, mean: 100
bonds in 1 um^2 at target, std deviation: 9.95
\end{verbatim}
